\section{The pinhole image and its conventions}

A projection lens of image-side numerical aperture $\mathrm{NA}$ images a pinhole at wavelength $\lambda$ onto a wafer in vacuum. Four premises define the problem:
\begin{enumerate}
\item The pinhole is a point source on the optical axis.
\item The field is a scalar.
\item The pupil is a full circular disc, filled with uniform amplitude.
\item Defocus is a phase quadratic in the normalized pupil radius $\rho$, where $0\le\rho\le1$.
\end{enumerate}
An extra optical path $W$ multiplies the field by $\exp(2\pi iW/\lambda)$. Let $r$ be the distance from the axis in the wafer plane, and let $z$ be the displacement of that plane from nominal focus, positive toward the lens. Relative to the axial wave, the plane wave from pupil radius $\rho$ gains the phase $2\pi z\,(1-\sqrt{1-\mathrm{NA}^2\rho^2})/\lambda$. The fourth premise keeps the first term of its expansion, $f\rho^2$. The dimensionless coordinates are
\begin{equation}
f=\frac{\pi\,\mathrm{NA}^2 z}{\lambda},\qquad u=\frac f2,\qquad v=\frac{2\pi\,\mathrm{NA}\,r}{\lambda}.
\label{eq:coords}
\end{equation}
For a rotationally symmetric pupil function $G$, the diffraction integral gives the field and the intensity as
\begin{equation}
U=2\int_0^1 G\,e^{if\rho^2}J_0(v\rho)\,\rho\,d\rho,\qquad I=|U|^2,
\label{eq:field}
\end{equation}
where $J_n$ is the Bessel function of order $n$. A perfect lens has $G=1$ and gives $I=1$ at the focal point; all intensities below are in this unit.

The aberration is the Fringe Zernike term Z9, primary spherical aberration:
\begin{equation}
W=W_9\,(6\rho^4-6\rho^2+1),\qquad G=e^{2\pi iW/\lambda},\qquad a=\frac{2\pi W_9}{\lambda}.
\label{eq:z9}
\end{equation}
In this normalization $W_9$ is the wavefront error at the pupil rim, and $a$ is the corresponding phase.

\section{The spherical-Bessel law}

Introduce the pupil coordinate $t=2\rho^2-1$, which runs from $-1$ at the center to $1$ at the rim. Since $2\rho\,d\rho=dt/2$, equal steps in $t$ are rings of equal area, and the pupil average of a function $g$ is
\begin{equation}
\langle g\rangle=\frac12\int_{-1}^{1}g(t)\,dt .
\end{equation}
The rotationally symmetric Zernike polynomials are Legendre polynomials in this coordinate, $R_{2k}^0(\rho)=P_k(t)$. We call them modes. They are orthogonal, with $\langle P_k^2\rangle=1/(2k+1)$. The modes $P_0=1$, $P_1=t$, $P_2=(3t^2-1)/2$ and $P_3$ are the Fringe terms Z1, Z4, Z9 and Z16. The root-mean-square value of the wavefront in Eq.~\eqref{eq:z9} is therefore $|W_9|/\sqrt5$.

The defocus phase is $f\rho^2=u+ut$, so that
\begin{equation}
U=e^{iu}A(v,u),\qquad A(v,u)=\big\langle G\,J_0(v\rho)\,e^{iut}\big\rangle,\qquad I=|A|^2 .
\label{eq:A}
\end{equation}
On the axis $J_0=1$, and the through-focus amplitude is the Fourier transform of the pupil function with respect to $t$.

To transform one mode, insert Rodrigues' formula, $P_k=(2^kk!)^{-1}\,d^k(t^2-1)^k/dt^k$, and integrate by parts $k$ times. The boundary terms vanish because $(t^2-1)^k$ has zeros of order $k$ at both ends. This leaves
\begin{equation}
\big\langle P_k\,e^{iut}\big\rangle=\frac{(iu)^k}{2^{k+1}k!}\int_{-1}^{1}(1-t^2)^k\cos(ut)\,dt=i^k j_k(u),
\label{eq:mode}
\end{equation}
where the last step is Poisson's integral for the spherical Bessel function $j_k$. Returning to $\rho$ and $f$ gives the spherical-Bessel law:
\begin{equation}
\int_0^1 e^{if\rho^2}R_{2k}^0(\rho)\,\rho\,d\rho=\frac12\,i^k e^{if/2}\,j_k\!\left(\frac f2\right).
\label{eq:law}
\end{equation}
The integral in Eq.~\eqref{eq:mode} is even in $u$. Hence $j_k(-u)=(-1)^kj_k(u)$, and $j_k$ starts as $u^k$ near focus. Each mode has a focus signature of its own parity.

\section{The smallest model: two modes}

A pupil made of a single mode is a constant times a real function of $t$. For a real pupil, Eq.~\eqref{eq:A} gives $A(v,-u)=A(v,u)^*$, so the intensity is even in focus at every radius. A model that distinguishes the axis from the rest of the image thus needs at least two modes.

The Z9 pupil $G=\exp(iaP_2)$ is even in $t$ and has no component along $P_1$. Its two lowest modes are $P_0$ and $P_2$, and the model is its projection onto them:
\begin{equation}
G_2=c_0+c_2P_2(t),\qquad c_k=(2k+1)\langle P_kG\rangle .
\label{eq:model}
\end{equation}
The first coefficient is a Fresnel integral,
\begin{equation}
c_0=e^{-ia/2}F\!\left(\frac{3a}{2}\right),\qquad F(s)=\int_0^1e^{ist^2}dt=\sum_{n=0}^{\infty}\frac{(is)^n}{n!\,(2n+1)} .
\label{eq:c0}
\end{equation}
For the second, use $dG/dt=3iatG$ and integrate $\langle t\,dG/dt\rangle$ by parts. This gives $3ia\langle t^2G\rangle=e^{ia}-c_0$, and for $a\ne0$
\begin{equation}
c_2=\frac52\left(\frac{e^{ia}-c_0}{ia}-c_0\right).
\label{eq:c2}
\end{equation}
Expanding $G$ in powers of $a$ shows that $c_0=1-a^2/10+O(a^3)$ and $c_2=ia+O(a^2)$.

By Eq.~\eqref{eq:mode}, the axial amplitude of the model is $A_2(0,u)=c_0j_0(u)-c_2j_2(u)$, with
\begin{equation}
j_0(u)=\frac{\sin u}{u},\qquad j_2(u)=\left(\frac{3}{u^3}-\frac1u\right)\sin u-\frac{3\cos u}{u^2}.
\end{equation}
Its axial intensity is
\begin{equation}
I_2(0,u)=|c_0|^2j_0^2+|c_2|^2j_2^2-2\,\mathrm{Re}(c_0^*c_2)\,j_0j_2 .
\label{eq:I2}
\end{equation}
Both $j_0$ and $j_2$ are even, so this curve is symmetric about $z=0$ whatever the values of $c_0$ and $c_2$. At nominal focus the intensity is $|c_0|^2$, the Strehl ratio. The perfect lens has its first axial null at $u=\pi$, that is at $z=2\lambda/\mathrm{NA}^2$. There $j_2=3/\pi^2$, and the aberration fills the null to $I_2=9|c_2|^2/\pi^4$.

The distance between the model and the full pupil follows from orthogonality and $|G|=1$:
\begin{equation}
\varepsilon^2=\big\langle|G-G_2|^2\big\rangle=1-|c_0|^2-\frac{|c_2|^2}{5}.
\label{eq:eps}
\end{equation}
Because $|J_0\,e^{iut}|\le1$, the Cauchy--Schwarz inequality gives $|A-A_2|\le\varepsilon$, and it bounds both $|A|$ and $|A_2|$ by 1. Therefore $|I-I_2|\le2\varepsilon$ at every radius and every focus setting.

\section{Numbers for an EUV pinhole}

Take $\lambda=13.5$~nm, $\mathrm{NA}=0.33$ and $W_9=0.5$~nm. The root-mean-square wavefront error is $0.224$~nm, and $a=0.2327$~rad. Equations~\eqref{eq:c0} and~\eqref{eq:c2} give
\begin{equation}
\begin{aligned}
\mathrm{Re}\,c_0&=0.99460, & \mathrm{Im}\,c_0&=-0.00012,\\
\mathrm{Re}\,c_2&=-0.00770, & \mathrm{Im}\,c_2&=0.23181.
\end{aligned}
\end{equation}
The Strehl ratio is $0.9892$, the first null of the perfect lens lies at $z=247.9$~nm, and the intensity bound is $2\varepsilon=0.0093$.

The table compares the closed form of Eq.~\eqref{eq:I2} with numerical integration of Eq.~\eqref{eq:field} for the full pupil, carried out separately on the two sides of focus.

\begin{center}
\begin{tabular}{ccccc}
\hline
$|z|$ (nm) & $|u|$ & Two modes & Full pupil, $+|z|$ & Full pupil, $-|z|$\\
\hline
0 & 0 & 0.98922 & 0.98922 & 0.98922\\
60 & 0.760 & 0.81331 & 0.81331 & 0.81331\\
120 & 1.521 & 0.42901 & 0.42892 & 0.42892\\
180 & 2.281 & 0.11354 & 0.11334 & 0.11334\\
247.9 & $\pi$ & 0.00497 & 0.00497 & 0.00497\\
\hline
\end{tabular}
\end{center}

The model stays within its bound in every row. The two full-pupil columns are equal, so the modes omitted from the model preserve its symmetry at these focus settings.

\section{The general statement: Z9 of any strength}

Any square-integrable, rotationally symmetric pupil can be expanded as $G=\sum_kc_kP_k$. Applying Eq.~\eqref{eq:mode} term by term gives
\begin{equation}
A(0,u)=\sum_{k=0}^{\infty}i^kc_k\,j_k(u).
\label{eq:series}
\end{equation}
For pure Z9 the pupil is even in $t$ at every value of $a$, so all coefficients of odd $k$ vanish. Every remaining term is even in $u$. Under the four premises, therefore,
\begin{equation}
I(0,-u)=I(0,u)\qquad\text{for every }W_9 .
\label{eq:sym}
\end{equation}
The two-mode model consists of the first two nonvanishing terms of Eq.~\eqref{eq:series}, and each further term has the same parity.

In the pupil, the reflection $t\to-t$ exchanges the ring at radius $\rho$ with the ring of equal area at $\sqrt{1-\rho^2}$. The two rings carry the same Z9 phase and opposite defocus phases $\pm ut$. Reversing the focus swaps their contributions and leaves the sum unchanged. An odd mode behaves differently. The pupil $1+i\delta P_3$ with real $\delta$, the first-order form of a Z16 phase, gives $A(0,u)=j_0+\delta j_3$, and its axial intensities at $u$ and $-u$ differ by $4\delta j_0j_3$.

Equation~\eqref{eq:sym} makes nominal focus a stationary point of the axial intensity, and its curvature decides whether it is a maximum. Use $j_0=1-u^2/6+O(u^4)$ and $j_2=u^2/15+O(u^4)$, and note that the higher even modes start at $u^4$. Then
\begin{equation}
I(0,u)=|c_0|^2-Ku^2+O(u^4),\qquad K=\frac{|c_0|^2}{3}+\frac{2}{15}\,\mathrm{Re}(c_0^*c_2).
\label{eq:curv}
\end{equation}
The two-mode model thus reproduces the height and the curvature of the full curve at $z=0$ for any strength.

For $W_9=0.5$~nm, $K=0.3287$ and nominal focus is a maximum. For a strong aberration, $W_9=8$~nm, $K=-0.0256$ and nominal focus is a local minimum, of height $0.0823$. The full pupil then gives the larger intensity $0.2139$ at $z=+247.9$~nm and $0.2139$ at $z=-247.9$~nm, while the model gives $0.1792$ on both sides. The model and the full pupil now differ in value, and both remain symmetric.

Reversing the sign of $W_9$ conjugates $G$, so Eq.~\eqref{eq:A} gives
\begin{equation}
I(v,u;-a)=I(v,-u;a).
\label{eq:sign}
\end{equation}
Together with Eq.~\eqref{eq:sym}, this makes the axial intensity even in $W_9$ as well. An axial focus scan cannot determine the sign of Z9.

\section{The asymmetry off the axis}

At $v>0$ the factor $J_0(v\rho)$ acts as an additional weight on the pupil. It equals 1 at the center and is smaller at the rim, so paired rings no longer contribute equally. A measure of the resulting asymmetry is the focus slope $S(v)=\partial I/\partial u$ at $u=0$, which is zero for a symmetric curve.

The model gives this slope in closed form. The Zernike--Nijboer integral for the in-focus field of one mode is
\begin{equation}
b_k(v)=\big\langle P_k\,J_0(v\rho)\big\rangle=(-1)^k\,\frac{2J_{2k+1}(v)}{v}.
\end{equation}
Differentiating Eq.~\eqref{eq:A} with respect to $u$ brings down a factor $it$. With $tP_0=P_1$ and $tP_2=(2P_1+3P_3)/5$, the amplitude and its derivative at $u=0$ are
\begin{equation}
A_2=c_0b_0+c_2b_2,\qquad \frac{\partial A_2}{\partial u}=i\left(c_0b_1+c_2\,\frac{2b_1+3b_3}{5}\right).
\end{equation}
In the slope $2\,\mathrm{Re}(A_2^*\,\partial A_2/\partial u)$ the terms in $|c_0|^2$ and $|c_2|^2$ drop out, since they are imaginary before the real part is taken. The cross terms give
\begin{equation}
S_2(v)=\frac{8q}{v^2}\left[\frac{J_1\,(2J_3+3J_7)}{5}-J_3J_5\right],\qquad q=\mathrm{Im}(c_0^*c_2),
\label{eq:slope}
\end{equation}
where all Bessel functions have the argument $v$. Near the axis $S_2=qv^2/30+O(v^4)$: the asymmetry vanishes on the axis and grows with the square of the radius. Reversing $a$ conjugates both coefficients, so $q$ is odd in $a$ and $q=a+O(a^3)$. For weak aberration, the off-axis slope therefore gives both the sign and the size of Z9.

For $W_9=0.5$~nm, $q=0.2306$. The next table lists the slope $\partial I/\partial z=S\,\pi\mathrm{NA}^2/(2\lambda)$ in percent of the perfect peak intensity per 100~nm of focus, from Eq.~\eqref{eq:slope} and from numerical integration over the full pupil. The last two columns are full-pupil intensities at $z=\pm60$~nm.

\begin{center}
\begin{tabular}{cccccc}
\hline
$r$ (nm) & $v$ & Slope, two modes & Slope, full pupil & $I(+z)$ & $I(-z)$\\
\hline
0 & 0 & 0 & 0 & 0.8133 & 0.8133\\
5 & 0.768 & $0.513$ & $0.513$ & 0.7036 & 0.6979\\
10 & 1.536 & $1.437$ & $1.437$ & 0.4476 & 0.4317\\
20 & 3.072 & $0.629$ & $0.629$ & 0.0574 & 0.0502\\
30 & 4.608 & $-1.490$ & $-1.490$ & 0.0230 & 0.0389\\
\hline
\end{tabular}
\end{center}

The two slopes agree within one percent at each off-axis radius. At nominal focus the slope $\partial I/\partial z$ is positive at the first three of these radii and negative at the fourth.

\section{The role of the premises}

The pairing of rings used the third and fourth premises. An amplitude linear in $t$, or the $\rho^4$ term of the defocus phase, produces a slope on the axis, which for the full Z9 pupil is set by the same quantity $q$.

First, let the pupil amplitude vary as $1+\eta t$ with real $\eta$. At $u=0$ the axial amplitude is still $c_0$, because $tG$ is odd. With $t^2=(1+2P_2)/3$, its derivative is $i\eta\langle t^2G\rangle=i\eta\,(c_0/3+2c_2/15)$, and
\begin{equation}
S(0)=-\frac{4}{15}\,\eta\,q .
\end{equation}
For an assumed $\eta=-0.02$, a model pupil that is dimmer at the rim, the axial slope at $W_9=0.5$~nm is $0.156$ percent per 100~nm.

Second, restore the uniform amplitude and keep the next term of the defocus phase, $f(\rho^2+\mathrm{NA}^2\rho^4/4)$. Since $\rho^4=1/3+t/2+P_2/6$, defocus now adds a Z9 phase of amplitude $u\,\mathrm{NA}^2/12$. This reinforces the lens aberration on one side of focus and opposes it on the other. The derivative of the axial amplitude at $u=0$ becomes $i\,\mathrm{NA}^2(c_0/6+c_2/60)$, and
\begin{equation}
S(0)=-\frac{\mathrm{NA}^2}{30}\,q .
\end{equation}
At $\mathrm{NA}=0.33$ and $W_9=0.5$~nm this slope is $-0.106$ percent per 100~nm, less than a tenth in magnitude of the off-axis slope at $r=10$~nm.